\section*{Slow interface traps still stretch a high-frequency capacitance curve}

\section{One trap level and a ledge in the curve}

Take a metal–oxide–semiconductor capacitor on n-type material and sweep its gate slowly towards negative voltage, so that a depletion layer grows under the oxide. A small 1 MHz signal on top of the sweep measures the capacitance. Let the interface hold $N_t$ electron traps per area, all at one energy. They exchange electrons far too slowly to respond at 1 MHz, but quickly enough to stay in equilibrium during the sweep. For simplicity, let them empty abruptly when the Fermi level at the surface passes their energy.

Before that point the traps are full and their charge is constant. After it they are empty, and their charge is constant again, but more positive by $qN_t$. To keep the same depletion layer, the gate must now carry an extra charge $-qN_t$. With $C_{ox}$ the oxide capacitance per area, this takes an extra gate voltage $-qN_t/C_{ox}$. While the traps empty, the gate voltage moves by this amount and the depletion layer does not change. The measured capacitance does not change either, so the curve has a flat ledge.

For $N_t=10^{11}\ \mathrm{cm^{-2}}$ and $C_{ox}=69.06\ \mathrm{nF/cm^2}$, the ledge has the width
\begin{equation}
\frac{qN_t}{C_{ox}}=\frac{1.602\times10^{-8}\ \mathrm{C/cm^2}}{69.06\times10^{-9}\ \mathrm{F/cm^2}}=0.232\ \mathrm{V}.
\end{equation}
No trap has followed the test signal, yet the curve is distorted. The flat ledge belongs to the abrupt emptying assumed here. At room temperature even a single level empties gradually, over a few $kT/q$ of surface potential, and the ledge becomes a sloping section. In the silicon carbide capacitor treated below, $10^{11}\ \mathrm{cm^{-2}}$ such traps, half emptied at a surface potential of $-0.3$ V, would reduce the slope there to about 0.44 of its trap-free value. Traps spread over many energies replace the single ledge by a continuous stretch.

\section{The belief and its true half}

The belief is this: a trap that cannot follow the test signal is invisible to it, so a curve taken at a high enough frequency is that of a trap-free capacitor. The premise is sound. Such a trap adds no capacitance of its own. The conclusion fails because a capacitance curve has two axes. The test signal determines the height of each point, while the slow sweep determines the voltage at which that height appears.

A condition is needed, however. The traps must be slow for the test signal and fast for the sweep. Traps too slow for both keep a fixed charge, which can displace a curve rigidly but cannot stretch it.

\section{The voltage axis}

Let $\psi$ be the potential at the semiconductor surface relative to the bulk, negative in depletion. All charges and capacitances are per area. The semiconductor holds $Q_s$, the traps hold $Q_{it}$, and any other oxide charge is constant and placed at the interface as $Q_f$. Neutrality fixes the gate charge:
\begin{equation}
Q_G=-(Q_s+Q_{it}+Q_f).
\end{equation}
The gate voltage is the sum of a constant contact term, the potential $\psi$ and the oxide drop $Q_G/C_{ox}$. At flat band $\psi=0$ and $Q_s=0$. Measure $V$ from the flat-band voltage, with the traps in equilibrium there. Subtraction removes the contact term, $Q_f$ and the flat-band trap charge:
\begin{equation}
V=\psi-\frac{Q_s(\psi)+\Delta Q_{it}}{C_{ox}},\qquad
\Delta Q_{it}=Q_{it}-Q_{it}(\text{flat band}).
\label{eq:gate}
\end{equation}

\subsection{Semiconductor charge}

Assume fully ionized donors of density $N_D$, Boltzmann statistics and no holes. Let $\phi(x)$ be the potential at distance $x$ from the interface, $\phi_T=kT/q$ and $u=\phi/\phi_T$. The electron density is $N_De^u$, so the charge density is $qN_D(1-e^u)$. With permittivity $\varepsilon$, Poisson's equation reads
\begin{equation}
\frac{d^2\phi}{dx^2}=\frac{qN_D}{\varepsilon}(e^u-1)
=\frac{\phi_T}{L_D^2}(e^u-1),\qquad
L_D^2=\frac{\varepsilon\phi_T}{qN_D}.
\end{equation}
Multiply by $d\phi/dx$. The left side becomes the derivative of $\tfrac12(d\phi/dx)^2$. Integrate from the bulk, where $\phi$ and its slope vanish:
\begin{equation}
\frac12\left(\frac{d\phi}{dx}\right)^2=\frac{\phi_T^2}{L_D^2}(e^u-1-u).
\end{equation}
In depletion $\phi$ rises from $\psi<0$ to zero, so the positive root applies. Gauss's law gives $Q_s=\varepsilon\,d\phi/dx$ at the surface. With $u_s=\psi/\phi_T$,
\begin{equation}
Q_s=\frac{\sqrt2\,\varepsilon\phi_T}{L_D}\sqrt{e^{u_s}-1-u_s}.
\end{equation}
This is positive, as the charge of bare donors must be. The semiconductor capacitance is
\begin{equation}
C_s=-\frac{dQ_s}{d\psi}
=\frac{\varepsilon}{\sqrt2\,L_D}\,
\frac{1-e^{u_s}}{\sqrt{e^{u_s}-1-u_s}}.
\end{equation}
The minus sign makes $C_s$ positive, because $Q_s$ grows as $\psi$ becomes more negative.

\subsection{Trap charge}

Let $D$ be the trap density per area and energy, uniform for now, and $f$ the occupation. Donor-like traps have charge density $qD(1-f)$ in energy, and acceptor-like traps have $-qDf$. These differ by a constant, so both give
\begin{equation}
\Delta Q_{it}=q\int D\,(f_0-f)\,dE,
\end{equation}
where $f_0$ is the occupation at flat band.

If the traps follow the sweep, $f$ is a Fermi function. Relative to the band edges at the surface, its Fermi level lies lower by $q|\psi|$ than at flat band. The integral of the difference between two Fermi functions equals the distance between their Fermi levels. To see this, move one level by $da$: the integral changes by $da\int(-df/dE)\,dE=da$. This holds if both levels lie many $kT$ inside the trap distribution. Since $|\psi|=-\psi$,
\begin{equation}
\Delta Q_{it}=-q^2D\psi=-C_{it}\psi,\qquad C_{it}=q^2D.
\end{equation}
Here $D$ is per joule. If $D$ is given per eV, then $C_{it}=qD$ numerically. Insertion into \eqref{eq:gate} gives
\begin{equation}
V=\psi-\frac{Q_s(\psi)}{C_{ox}}+\frac{C_{it}}{C_{ox}}\psi.
\label{eq:stretch}
\end{equation}

\section{The capacitance axis}

Now hold the bias and apply a small test voltage $\delta V$, fast enough that the trap charge stays constant. Equation \eqref{eq:gate} and neutrality give
\begin{align}
\delta V&=\delta\psi-\frac{\delta Q_s}{C_{ox}}
=\left(1+\frac{C_s}{C_{ox}}\right)\delta\psi,\\
\delta Q_G&=-\delta Q_s=C_s\,\delta\psi.
\end{align}
Their ratio is the high-frequency capacitance:
\begin{equation}
C_{HF}=\frac{\delta Q_G}{\delta V}=\frac{C_{ox}C_s}{C_{ox}+C_s}.
\label{eq:hf}
\end{equation}
There is no $C_{it}$ here, which is the true half of the belief. If the traps did follow the signal, then $\delta Q_{it}=-C_{it}\delta\psi$ would join $\delta Q_s$, and $C_s$ would be replaced by $C_s+C_{it}$ in both lines.

Equal $C_{HF}$ means equal $C_s$. In depletion this means equal $\psi$, since $C_s$ falls steadily as the layer widens. The curves with and without traps can therefore be compared at equal height. By \eqref{eq:stretch} their separation is
\begin{equation}
\Delta V=\frac{C_{it}}{C_{ox}}\psi.
\label{eq:shift}
\end{equation}
It is zero at flat band and grows with the band bending. A rigid displacement would be the same at every height, so this is a stretch.

The slope shows the same thing. Differentiate \eqref{eq:stretch}:
\begin{equation}
\frac{dV}{d\psi}=1+\frac{C_s+C_{it}}{C_{ox}}
=\frac{C_{ox}+C_s+C_{it}}{C_{ox}}.
\label{eq:rate}
\end{equation}
The slope of the curve is $(dC_{HF}/d\psi)/(dV/d\psi)$. Its numerator is the same with and without traps at equal $\psi$, so
\begin{equation}
\frac{(dC_{HF}/dV)_{\text{traps}}}{(dC_{HF}/dV)_{\text{no traps}}}
=\frac{C_{ox}+C_s}{C_{ox}+C_s+C_{it}}.
\label{eq:ratio}
\end{equation}
The ratio tends to one for few traps. For $C_{it}\gg C_{ox}+C_s$, equation \eqref{eq:rate} gives $d\psi/dV\approx C_{ox}/C_{it}$: the sweep mostly changes the trap charge and hardly moves the bands. At fixed $D$ and $\psi$, a thinner oxide reduces the shift, because $\Delta V\propto1/C_{ox}$.

The belief thus confuses two derivatives. One is the response to a small fast signal at a fixed bias. The other is the movement of the operating point along the sweep. The trap charge is constant in the first and changes in the second.

\section{A silicon carbide capacitor}

Consider n-type 4H-SiC at 300 K with $N_D=10^{16}\ \mathrm{cm^{-3}}$, 50 nm of oxide and $D=5\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$. The relative permittivities are 10.0 and 3.9. Then $C_{it}=80.11\ \mathrm{nF/cm^2}$ and $C_{it}/C_{ox}=1.160$. At $\psi=-0.3$ V, $C_s=50.86\ \mathrm{nF/cm^2}$ and $Q_s=27.89\ \mathrm{nC/cm^2}$, so
\begin{align}
C_{HF}&=\frac{69.06\times50.86}{69.06+50.86}=29.29\ \mathrm{nF/cm^2},\\
V_{\text{no traps}}&=-0.300-\frac{27.89}{69.06}=-0.704\ \mathrm{V},\\
V_{\text{traps}}&=-0.704-1.160\times0.300=-1.052\ \mathrm{V}.
\end{align}
Three heights on the curve compare as follows.

\begin{center}
\begin{tabular}{ccccc}
$\psi$ (V) & $C_{HF}$ (nF/cm$^2$) & $V$, no traps & $V$, traps & $\Delta V$ (V)\\
$-0.2$ & 33.16 & $-0.522$ & $-0.754$ & $-0.232$\\
$-0.3$ & 29.29 & $-0.704$ & $-1.052$ & $-0.348$\\
$-0.4$ & 26.70 & $-0.872$ & $-1.336$ & $-0.464$
\end{tabular}
\end{center}

From the first height to the last, the trap-free curve needs 0.350 V and the curve with traps 0.582 V.

These values assume equilibrium during the sweep and frozen traps during the test signal. A simulation can do without both assumptions. It starts in equilibrium at flat band, sweeps the gate at 0.1 V/s, and integrates capture and emission for traps from the conduction-band edge to midgap, with charge balance at each step. At chosen biases it applies a 5 mV sine wave at 1 MHz and takes the capacitance from the in-phase gate charge. The rates are given in the next section.

The simulated voltages at the three values of $\psi$ agree with the table to 1 mV. At $V=-1.052$ V the simulated capacitance is 29.30 nF/cm$^2$. The trap-free capacitor at the same voltage has 24.57 nF/cm$^2$, which is what the belief predicts. The true value is 19\% higher than this prediction. The excess is easily misread as capacitance added by the traps. In fact their charge has become more positive since flat band. This change takes up part of the gate voltage, so the depletion layer is thinner than without traps.

A 10 Hz signal at $\psi=-0.3$ V shows what an added trap capacitance looks like: the simulation gives 45.21 nF/cm$^2$. Equation \eqref{eq:hf} with $C_s+C_{it}$ in place of $C_s$ gives 45.22.

The slope ratio \eqref{eq:ratio} at $\psi=-0.3$ V is $119.92/200.03=0.600$. The simulation, taken between $\psi=-0.28$ and $-0.32$ V, gives 0.609. The small remaining trap response at 1 MHz accounts for the difference: a small-signal calculation along the same sweep gives 0.609 with this response and 0.600 without it.

The distortion can also be used. Differentiating \eqref{eq:shift} gives $D=(C_{ox}/q)\,d(\Delta V)/d\psi$ per eV. Applied to the simulated capacitances near $\psi=-0.3$ and $-0.4$ V, this returns $4.93\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$, 1.4\% below the input. The reading relies on a trap-free reference curve, and hence on known doping and oxide capacitance. A reference doping 5\% too high or too low turns the result into $4.35\times10^{11}$ or $5.57\times10^{11}\ \mathrm{cm^{-2}\,eV^{-1}}$, an error far larger than 1.4\%.

\section{Which traps are slow, and for what?}

Let $d$ be the depth of a trap below the conduction band. It captures electrons at a rate $\sigma v n_s$, with cross section $\sigma$, thermal speed $v$ and surface electron density $n_s$, and emits them at a rate $e$:
\begin{equation}
\frac{df}{dt}=\sigma v n_s(1-f)-ef.
\end{equation}
In equilibrium the right side vanishes, so $e=\sigma v n_s(1-f)/f$. Let $d_s$ be the depth of the Fermi level at the surface. Then $n_s=N_Ce^{-d_s/kT}$ and $(1-f)/f=e^{(d_s-d)/kT}$, where $N_C$ is the effective density of states of the band. Hence
\begin{equation}
e=\nu e^{-d/kT},\qquad \nu=\sigma vN_C.
\end{equation}
With $\sigma=10^{-15}\ \mathrm{cm^2}$, $v=2\times10^7$ cm/s and $N_C=1.7\times10^{19}\ \mathrm{cm^{-3}}$, $\nu=3.4\times10^{11}\ \mathrm{s^{-1}}$.

The traps that change occupation lie near the surface Fermi level. They begin to lose the test signal, of angular frequency $\omega$, when $e=\omega$:
\begin{equation}
d_{\text{fast}}=kT\ln\frac{\nu}{\omega}=0.282\ \mathrm{eV}.
\end{equation}
The sweep moves the Fermi level by $kT$ in a time $\phi_T/|d\psi/dt|$. Traps begin to lose the sweep when their emission time equals this:
\begin{equation}
d_{\text{slow}}=kT\ln\frac{\nu\phi_T}{|d\psi/dt|}=0.678\ \mathrm{eV}.
\end{equation}
Here $|d\psi/dt|=0.0358$ V/s, from \eqref{eq:rate} at $\psi=-0.4$ V. The Fermi level lies 0.192 eV deep at flat band, so the window corresponds to $\psi$ between about $-0.09$ and $-0.49$ V.

The edges are gradual, and the simple formulas hold only well inside them. The 1 MHz capacitance exceeds \eqref{eq:hf} by 19\% at $\psi=-0.09$ V and by 8\% at $-0.15$ V. At the deep edge, the local rate of stretch $d(\Delta V)/d\psi$ has already fallen to about three quarters of its equilibrium value. At $\psi=-0.2$ V the simulated capacitance is still 1.6\% above \eqref{eq:hf}, which is consistent with a remaining trap response at 1 MHz. At $-0.3$ V the excess has fallen to 0.01 nF/cm$^2$.

Changing only the sweep rate isolates the cause of the stretch. At $10^5$ V/s the simulated shift at $\psi=-0.4$ V falls from 0.464 to 0.227 V in magnitude, because many of the same traps no longer empty in time. This is a numerical control on the gate voltage: one volt of such a sweep lasts only ten periods of a 1 MHz signal.

\section{Where the stretch stops growing}

Continue the slow sweep to $V=-3$ V. The surface potential reaches $-1.420$ V, for which \eqref{eq:shift} would predict a shift of $-1.647$ V. The simulated shift is $-0.670$ V. The deeper traps have stayed full.

An estimate shows why. Suppose recapture is negligible and all relevant traps have been above the Fermi level for a time $t$. A trap at depth $d$ has then emptied with probability $1-e^{-z}$, where $z=\nu te^{-d/kT}$. Since $|dd|=kT\,dz/z$, the total emptied range, measured from the band edge, is
\begin{equation}
kT\int_0^{\nu t}\frac{1-e^{-z}}{z}\,dz\approx kT\,[\ln(\nu t)+\gamma],
\qquad \nu t\gg1,
\end{equation}
with Euler's constant $\gamma\approx0.577$. The states already empty at flat band must be subtracted, which removes 0.192 eV. With $t$ counted from the moment the Fermi level crossed the resulting depth, the estimate is 0.574 eV. The simulation gives 0.578 eV, and $1.160\times0.578=0.670$ V is the shift found.

Tenfold more time would extend the range by only $kT\ln10=0.060$ eV, or about 0.07 V of shift. The stretch therefore fades gradually past the window edge. Well beyond it the traps act nearly as fixed charge, and further parts of the curve are displaced almost rigidly. A wide gap leaves much room for such traps. A stretch analysis at room temperature says little about them.

\section{The model beside a real capacitor}

The doping, oxide thickness and trap density are rough values in the range of 4H-SiC power-device work. The uniform trap density is a simplification, since real densities tend to rise towards the conduction band. With $D$ multiplied by $1+4e^{-d/(0.1\ \mathrm{eV})}$, the shift at $\psi=-0.4$ V becomes $-0.538$ V instead of $-0.464$ V, 16\% larger. This profile is mild, since it falls by only a factor of 1.23 across the window. A density that equals $D$ at 0.4 eV and falls by a decade every 0.4 eV gives equilibrium shifts of $-0.472$, $-0.567$ and $-0.621$ V at the three heights of the table, far from proportional to $\psi$. Cross sections are uncertain, and a factor of ten moves both window edges by 0.060 eV. At 450 K, with the same cross section and surface-potential sweep rate, the window lies at 0.454 to 1.064 eV, so heating brings deeper traps into play. A flat-band voltage that varies over the area might be suspected of causing a similar stretch. In this range of depletion it does not: a Gaussian spread with a standard deviation of 0.1 V over independent patches, without traps, changes the 0.350 V span only to 0.347 V. Near flat band it does. Between the heights for $\psi=0$ and $-0.1$ V the trap-free span of 0.311 V grows by roughly 5\% for this spread and by roughly 35\% for a spread of 0.3 V. About 5\% of the donors are neutral in the bulk for a donor depth of 0.10 eV, which moves the Fermi level by 1.4 meV. The calculated hole density is negligible even at the end of the sweep. There the oxide field, apart from any constant field present at flat band, is 0.32 MV/cm, far below breakdown at roughly 10 MV/cm. Series resistance and traps inside the oxide are left out and have not been sized; the latter may also follow a slow sweep. The remaining values are in the numerical output.

\section*{Table of computed values}
\begin{verbatim}
kT 0.02585 eV; bulk Fermi depth 0.192 eV
oxide 50 nm; doping 1.0e+16 cm^-3; T 300 K
relative permittivity: SiC 10.0, oxide 3.9
N_C 1.7e+19 cm^-3; thermal speed 2e+07 cm/s
trap density 5.0e+11 cm^-2 eV^-1; cross section 1e-15 cm2
sweep 0.1 V/s; test frequency 1 MHz; amplitude 5 mV
emission prefactor 3.40e+11 1/s
C_ox 69.06, C_it 80.11 nF/cm2; ratio 1.1599
Poisson check: charge error 7.9e-10, C_s error 1.0e-04
psi -0.2 V: Q_s 22.23 nC/cm2, C_s 63.79, C_HF 33.16 nF/cm2
  V no traps -0.522, formula -0.754, simulated -0.754, shift -0.232 V
  at V -0.754 V: simulated C 33.69, formula 33.16, no traps 28.44 nF/cm2
psi -0.3 V: Q_s 27.89 nC/cm2, C_s 50.86, C_HF 29.29 nF/cm2
  V no traps -0.704, formula -1.052, simulated -1.052, shift -0.348 V
  at V -1.052 V: simulated C 29.30, formula 29.29, no traps 24.57 nF/cm2
psi -0.4 V: Q_s 32.58 nC/cm2, C_s 43.54, C_HF 26.70 nF/cm2
  V no traps -0.872, formula -1.336, simulated -1.335, shift -0.464 V
  at V -1.336 V: simulated C 26.70, formula 26.70, no traps 22.05 nF/cm2
10 Hz signal, psi -0.3 V: simulated 45.21, formula 45.22 nF/cm2
slope ratio at psi -0.3 V: simulated 0.609, formula 0.600
trap density read from stretch 4.931e+11 cm^-2 eV^-1
shift at psi -0.4 V with 1e5 V/s sweep -0.227 V
doubling the time step moves V at psi -0.4 V by -0.001 mV
surface potential sweep rate at psi -0.4 V 0.0358 V/s
window: depth 0.282 to 0.678 eV; psi -0.089 to -0.486 V
sweep end: V -3.00 V, psi -1.420 V
  emptied range 0.578 eV, emission-front estimate 0.574 eV
  shift -0.670 V; equilibrium formula would give -1.647 V
neutral donors in bulk (depth 0.10 eV) 5.1 %; Fermi shift 1.35 meV
degeneracy correction 0.021 %
equilibrium surface holes at sweep end 5.1e-09 cm^-3
fields at sweep end: oxide 0.316, SiC 0.071 MV/cm
tunnelling factor 10^(-270), barrier 2.7 eV, mass 0.42 m_e
density D*(1+4exp(-depth/0.1 eV)): shift at psi -0.4 V -0.538 V
voltage span, C_HF 33.16 to 26.70 nF/cm2:
  no traps 0.350, traps 0.582, only 0.1 V flat-band spread 0.347 V
at 450 K: Fermi depth 0.312 eV, window 0.454 to 1.064 eV
tenfold cross section moves both 300 K edges by 0.060 eV
\end{verbatim}
